# When Weibull Slope Changes, Voltage Acceleration Depends on the Failure Percentile: a numerical check

```python
"""Quantile-lifetime ratio of Weibull breakdown times at two fields.

Result under test: for F(t) = 1 - exp(-(t/eta)^beta), with eta and beta
depending on field, the ratio of p-quantiles at low and high field is
    A_p = (eta_L/eta_H) * exp(w_p*(1/beta_L - 1/beta_H)),
    w_p = ln(-ln(1-p)),
so one acceleration factor serves all p only when the slopes are equal.
eta: 63.2 % life (s); beta: Weibull slope; L, H: low and high field (MV/cm).
Also tested: local factor, area scaling, crossing, die-to-die field scatter
as a cause of changing slope, and the sampling error of the slope.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

# Round parameters, rough regime of porous SiCOH between copper lines
spacing_nm = 30.0
field_L, field_H = 3.5, 5.0
eta_L, eta_H = 4.0e5, 1.0e3
beta_L, beta_H = 1.2, 1.0
area_ratio = 100.0
p_target = 1e-4
p_char = 1 - np.exp(-1)
percentiles = [p_char, 0.5, 0.1, 0.01, 0.001, p_target]


def w_of(p):
    return np.log(-np.log1p(-p))


def ratio_formula(p, b_low, b_high, area=1.0):
    w = w_of(p) - np.log(area)
    return eta_L / eta_H * np.exp(w * (1 / b_low - 1 / b_high))


def cdf(ln_t, eta, beta):
    return -np.expm1(-np.exp(beta * (ln_t - np.log(eta))))


def ln_quantile(p, eta, beta, area=1.0):
    """Root of the distribution function; area > 1 means weakest link."""
    def mismatch(ln_t):
        failed = cdf(ln_t, eta, beta)
        if area != 1.0:
            failed = -np.expm1(area * np.log1p(-failed))
        return np.log(failed) - np.log(p)
    return brentq(mismatch, -40.0, np.log(eta) + 1.0, xtol=1e-12)


def ratio_root(p, b_low, b_high, area=1.0):
    return np.exp(ln_quantile(p, eta_L, b_low, area)
                  - ln_quantile(p, eta_H, b_high, area))


# Ratio: root finding against formula, both signs of the slope change
for p in percentiles:
    for b_low, b_high in [(beta_L, beta_H), (beta_H, beta_L)]:
        assert np.isclose(ratio_root(p, b_low, b_high),
                          ratio_formula(p, b_low, b_high), rtol=1e-8)
    # Control: equal slopes give one ratio at every percentile
    assert np.isclose(ratio_root(p, beta_L, beta_L), eta_L / eta_H, rtol=1e-8)
area_root = ratio_root(p_target, beta_L, beta_H, area_ratio)
assert np.isclose(area_root, ratio_formula(p_target, beta_L, beta_H,
                                           area_ratio), rtol=1e-8)

# Local factor, with ln(eta) and beta linear in field
gamma_eta = np.log(eta_L / eta_H) / (field_H - field_L)
beta_rate = (beta_H - beta_L) / (field_H - field_L)


def eta_at(field):
    return eta_L * np.exp(-gamma_eta * (field - field_L))


def beta_at(field):
    return beta_L + beta_rate * (field - field_L)


def gamma_local(field, p):
    return gamma_eta + w_of(p) * beta_rate / beta_at(field)**2


field_mid = 0.5 * (field_L + field_H)
step = 1e-3
for p in percentiles:
    up = ln_quantile(p, eta_at(field_mid + step), beta_at(field_mid + step))
    down = ln_quantile(p, eta_at(field_mid - step), beta_at(field_mid - step))
    assert abs(-(up - down) / (2 * step) - gamma_local(field_mid, p)) < 1e-5
    integral = quad(gamma_local, field_L, field_H, args=(p,))[0]
    assert abs(integral - np.log(ratio_root(p, beta_L, beta_H))) < 1e-8

# Crossing when the slope rises with field (the two slopes exchanged)
ln_t_cross = brentq(lambda x: np.log(cdf(x, eta_L, beta_H))
                    - np.log(cdf(x, eta_H, beta_L)), -60.0, 5.0, xtol=1e-12)
p_cross = cdf(ln_t_cross, eta_L, beta_H)
w_cross = -np.log(eta_L / eta_H) / (1 / beta_H - 1 / beta_L)
assert abs(w_of(p_cross) - w_cross) < 1e-6

# Die-to-die scatter: field of a die = nominal*(1 + scatter*z), z normal
beta0, scatter = 1.5, 0.05
z = np.linspace(-9, 9, 601)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()


def mix_cdf(ln_t, field):
    ln_eta_die = np.log(eta_at(field * (1 + scatter * z)))
    arg = beta0 * (np.asarray(ln_t)[..., None] - ln_eta_die)
    return (-np.expm1(-np.exp(arg))) @ weight


def mix_ln_quantile(p, field):
    return brentq(lambda x: np.log(mix_cdf(x, field)) - np.log(p),
                  -20.0, 20.0, xtol=1e-12)


def mix_ratio(p):
    return np.exp(mix_ln_quantile(p, field_L) - mix_ln_quantile(p, field_H))


def mix_local_slope(p, field):
    x = mix_ln_quantile(p, field)
    return (w_of(mix_cdf(x + 1e-3, field))
            - w_of(mix_cdf(x - 1e-3, field))) / 2e-3


def mix_variance(field):
    """Variance of ln t from the distribution function alone."""
    centre = np.log(eta_at(field))
    left, right = np.linspace(0, 25, 2001), np.linspace(0, 15, 2001)
    below = mix_cdf(centre - left, field)
    above = 1 - mix_cdf(centre + right, field)
    mean = trapezoid(above, right) - trapezoid(below, left)
    second = 2 * (trapezoid(right * above, right)
                  + trapezoid(left * below, left))
    return second - mean**2


apparent = {}
for field in (field_L, field_H):
    variance = mix_variance(field)
    expected = np.pi**2 / (6 * beta0**2) + (gamma_eta * field * scatter)**2
    assert np.isclose(variance, expected, rtol=1e-3)
    apparent[field] = np.pi / np.sqrt(6 * variance)
    assert abs(mix_local_slope(1e-8, field) - beta0) < 1e-3
assert apparent[field_H] < apparent[field_L] < beta0
mix_limit = eta_L / eta_H * np.exp(
    beta0 * (gamma_eta * scatter)**2 * (field_H**2 - field_L**2) / 2)
assert np.isclose(mix_ratio(1e-8), mix_limit, rtol=1e-4)
mix_gain = mix_ratio(p_target) / mix_ratio(p_char)
line_gain = np.exp(w_of(p_target)
                   * (1 / apparent[field_L] - 1 / apparent[field_H]))
assert 1 < mix_gain < line_gain

# Sampling error of 1/beta: simulated maximum-likelihood fits
n_fail, n_trials = 50, 4000
rng = np.random.default_rng(7)
x = np.log(rng.standard_exponential((n_trials, n_fail)))
low, high = np.full(n_trials, 0.2), np.full(n_trials, 5.0)
for _ in range(40):
    shape = 0.5 * (low + high)
    power = np.exp(shape[:, None] * x)
    score = (x * power).sum(1) / power.sum(1) - 1 / shape - x.mean(1)
    low, high = np.where(score < 0, shape, low), np.where(score < 0, high, shape)
simulated_error = np.std(1 / shape)
large_n_error = np.sqrt(6 / n_fail) / np.pi
# 6 %: simulation noise near 1 % plus finite-sample terms of order 1/n
assert np.isclose(simulated_error, large_n_error, rtol=0.06)
signal = w_of(p_target) * (1 / beta_L - 1 / beta_H)
signal_error = abs(w_of(p_target)) * large_n_error * np.hypot(1 / beta_L,
                                                              1 / beta_H)
n_three_sigma = n_fail * (3 * signal_error / signal)**2

# Temperature mismatch between the two tests
activation_eV, temp_K, mismatch_K = 0.7, 398.0, 2.0
k_eV = constants.k / constants.e
temp_factor = np.exp(activation_eV / k_eV
                     * (1 / temp_K - 1 / (temp_K + mismatch_K)))

# Extrapolation to a use field with rival laws through the same two points
field_use = 1.0
eta_use_linear = eta_at(field_use)
root_rate = np.log(eta_L / eta_H) / (np.sqrt(field_H) - np.sqrt(field_L))
eta_use_root = eta_L * np.exp(root_rate * (np.sqrt(field_L)
                                           - np.sqrt(field_use)))
beta_use_a = beta_at(field_use)
inverse_rate = (1 / beta_H - 1 / beta_L) / (field_H - field_L)
beta_use_b = 1 / (1 / beta_L + inverse_rate * (field_use - field_L))
slope_law_factor = np.exp(w_of(p_target) * (1 / beta_use_b - 1 / beta_use_a))

volts = 0.1 * spacing_nm  # V per (MV/cm) at this spacing
print(f"spacing {spacing_nm:.0f} nm; fields L, H: {field_L}, {field_H} MV/cm")
print(f"voltages L, H: {field_L*volts:.1f}, {field_H*volts:.1f} V")
print(f"eta L, H: {eta_L:.0f}, {eta_H:.0f} s; beta L, H: {beta_L}, {beta_H}")
print(f"eta ratio: {eta_L/eta_H:.1f}; 1/beta_L-1/beta_H: "
      f"{1/beta_L-1/beta_H:.4f}")
print("p (%) | w_p | t_p(L) (s) | t_p(H) (s) | ratio A_p | A_p/(eta ratio)")
for p in percentiles:
    t_low = np.exp(ln_quantile(p, eta_L, beta_L))
    t_high = np.exp(ln_quantile(p, eta_H, beta_H))
    print(f"{100*p:.4g} | {w_of(p):.4f} | {t_low:.5g} | {t_high:.5g} | "
          f"{t_low/t_high:.1f} | {t_low/t_high*eta_H/eta_L:.3f}")
t_low = np.exp(ln_quantile(p_target, eta_L, beta_L))
t_single = np.exp(ln_quantile(p_target, eta_H, beta_H)) * eta_L / eta_H
print(f"0.01 % life at L, single eta factor: {t_single:.2f} s")
print(f"0.01 % life at L, own slope: {t_low:.1f} s = {t_low/60:.2f} min")
print(f"gamma of eta: {gamma_eta:.3f} cm/MV; d beta/dE: {beta_rate:.4f} cm/MV")
print(f"mid-field {field_mid:.2f} MV/cm, beta there: {beta_at(field_mid):.3f}")
print(f"local gamma at 0.01 %, mid-field: "
      f"{gamma_local(field_mid, p_target):.3f} cm/MV")
print(f"area x{area_ratio:.0f}: w at 0.01 %: "
      f"{w_of(p_target)-np.log(area_ratio):.3f}; ratio: {area_root:.0f}")
print(f"area x{area_ratio:.0f}: ratio at 63.2 %: "
      f"{ratio_root(p_char, beta_L, beta_H, area_ratio):.1f}")
print(f"slopes exchanged: ratio at 0.01 %: "
      f"{ratio_root(p_target, beta_H, beta_L):.2f}")
t_swap = np.exp(ln_quantile(p_target, eta_L, beta_H))
t_swap_single = np.exp(ln_quantile(p_target, eta_H, beta_L)) * eta_L / eta_H
print(f"slopes exchanged: 0.01 % life at L: {t_swap:.1f} s; "
      f"single factor: {t_swap_single:.1f} s")
print(f"slopes exchanged: crossing at w = {w_cross:.2f}, p = {p_cross:.2e}")
print(f"original slopes: crossing at w = {-w_cross:.2f} (upper tail)")
print(f"die scatter: {100*scatter:.0f} % of field; intrinsic slope {beta0}")
print(f"scatter of ln eta L, H: {gamma_eta*field_L*scatter:.3f}, "
      f"{gamma_eta*field_H*scatter:.3f}")
print(f"apparent slope from variance L, H: {apparent[field_L]:.3f}, "
      f"{apparent[field_H]:.3f}")
for p in (p_char, p_target):
    print(f"mixture local slope at {100*p:.4g} %, L, H: "
          f"{mix_local_slope(p, field_L):.3f}, {mix_local_slope(p, field_H):.3f}")
print(f"mixture ratio at 63.2 %, 1 %, 0.01 %: {mix_ratio(p_char):.1f}, "
      f"{mix_ratio(0.01):.1f}, {mix_ratio(p_target):.1f}")
print(f"mixture ratio, deep-tail limit: {mix_limit:.1f}")
print(f"A(0.01 %)/A(63.2 %): mixture {mix_gain:.3f}, "
      f"Weibull lines with apparent slopes {line_gain:.3f}")
print(f"relative error of 1/beta, n = {n_fail}: large-n {large_n_error:.4f}, "
      f"simulated {simulated_error:.4f}")
print(f"ln[A(0.01 %)/A(63.2 %)]: {signal:.3f}, standard error "
      f"{signal_error:.3f} (n = {n_fail} per field)")
print(f"failures per field for three standard errors: {n_three_sigma:.0f}")
print(f"{mismatch_K:.0f} K mismatch at {temp_K:.0f} K, {activation_eV} eV: "
      f"life factor {temp_factor:.3f}")
print(f"use field: {field_use:.1f} MV/cm = {field_use*volts:.1f} V")
print(f"eta at use: linear-field law {eta_use_linear:.2e} s, "
      f"root-field law {eta_use_root:.2e} s")
print(f"ratio of the two eta at use: {eta_use_root/eta_use_linear:.1f}")
print(f"slope at use: beta linear {beta_use_a:.3f}, "
      f"1/beta linear {beta_use_b:.3f}")
print(f"0.01 % life factor between these slopes: {slope_law_factor:.2f}")
print("all assertions hold")
```

Printed output:

```
spacing 30 nm; fields L, H: 3.5, 5.0 MV/cm
voltages L, H: 10.5, 15.0 V
eta L, H: 400000, 1000 s; beta L, H: 1.2, 1.0
eta ratio: 400.0; 1/beta_L-1/beta_H: -0.1667
p (%) | w_p | t_p(L) (s) | t_p(H) (s) | ratio A_p | A_p/(eta ratio)
63.21 | 0.0000 | 4e+05 | 1000 | 400.0 | 1.000
50 | -0.3665 | 2.9472e+05 | 693.15 | 425.2 | 1.063
10 | -2.2504 | 61323 | 105.36 | 582.0 | 1.455
1 | -4.6001 | 8653.9 | 10.05 | 861.1 | 2.153
0.1 | -6.9073 | 1265.4 | 1.0005 | 1264.8 | 3.162
0.01 | -9.2103 | 185.67 | 0.10001 | 1856.6 | 4.642
0.01 % life at L, single eta factor: 40.00 s
0.01 % life at L, own slope: 185.7 s = 3.09 min
gamma of eta: 3.994 cm/MV; d beta/dE: -0.1333 cm/MV
mid-field 4.25 MV/cm, beta there: 1.100
local gamma at 0.01 %, mid-field: 5.009 cm/MV
area x100: w at 0.01 %: -13.815; ratio: 4000
area x100: ratio at 63.2 %: 861.8
slopes exchanged: ratio at 0.01 %: 86.18
slopes exchanged: 0.01 % life at L: 40.0 s; single factor: 185.7 s
slopes exchanged: crossing at w = -35.95, p = 2.44e-16
original slopes: crossing at w = 35.95 (upper tail)
die scatter: 5 % of field; intrinsic slope 1.5
scatter of ln eta L, H: 0.699, 0.999
apparent slope from variance L, H: 1.161, 0.976
mixture local slope at 63.21 %, L, H: 1.023, 0.824
mixture local slope at 0.01 %, L, H: 1.500, 1.499
mixture ratio at 63.2 %, 1 %, 0.01 %: 378.0, 575.3, 585.6
mixture ratio, deep-tail limit: 585.7
A(0.01 %)/A(63.2 %): mixture 1.549, Weibull lines with apparent slopes 4.525
relative error of 1/beta, n = 50: large-n 0.1103, simulated 0.1097
ln[A(0.01 %)/A(63.2 %)]: 1.535, standard error 1.322 (n = 50 per field)
failures per field for three standard errors: 334
2 K mismatch at 398 K, 0.7 eV: life factor 1.107
use field: 1.0 MV/cm = 3.0 V
eta at use: linear-field law 8.69e+09 s, root-field law 6.40e+11 s
ratio of the two eta at use: 73.7
slope at use: beta linear 1.533, 1/beta linear 1.800
0.01 % life factor between these slopes: 2.43
all assertions hold
```
